# Why the squared refractive index of HfO2 is not its gate permittivity

**Question**

I am estimating the gate capacitance of a 4 nm HfO2 film. The refractive index in visible light is roughly 2, and Maxwell's equations give $n^2=\varepsilon_r$, so I put $\varepsilon_r\approx 4$ into the parallel-plate formula. But the permittivity used for HfO2 gates is roughly 20. Is $n^2=\varepsilon_r$ wrong for this material, or is one of the two numbers wrong? And if I compute the permittivity from first principles, which of them should I get?

**Answer**

Neither number is wrong, and neither is the relation. They belong to different frequencies. Your mistake is to take a permittivity found at the frequency of light and use it at the frequency of a gate signal. Between the two lie the polar vibrations of the lattice.

**What the two formulas require**

Take a plane wave of angular frequency $\omega$ and wavenumber $k$ in a non-magnetic insulator without free charge or current. Let $\varepsilon_0$ be the vacuum permittivity and $\varepsilon(\omega)$ the relative permittivity. For the field amplitudes, Faraday's law and the Ampère–Maxwell law read

$$kE=\omega B,\qquad \frac{kB}{\mu_0}=\omega\,\varepsilon_0\varepsilon(\omega)E .$$

Insert $B=kE/\omega$ from the first into the second, and use $\varepsilon_0\mu_0=1/c^2$:

$$k^2=\frac{\omega^2}{c^2}\,\varepsilon(\omega).$$

Since the index is defined by $n=ck/\omega$,

$$n(\omega)^2=\varepsilon(\omega).$$

Both sides carry the same $\omega$. For a film of thickness $d$ between plates, the charge per area is $\varepsilon_0\varepsilon E$ and the voltage is $Ed$, so

$$\frac{C}{A}=\frac{\varepsilon_0\,\varepsilon(\omega_{\rm gate})}{d}.$$

The remaining question is how much $\varepsilon$ changes between $\omega_{\rm gate}$ and visible light.

**A model with cores and electrons**

Consider one formula unit MO2 of volume $V$, and motion along one axis. It has three bodies: the cation core (charge $q_+$, displacement $x_+$), the two anion cores moving together ($q_-$, $x_-$), and the valence electron cloud ($q_c$, $x_c$). The total charge is zero. Springs join cation and cloud ($k_c$), anions and cloud ($k_a$), and the cores themselves ($k_d$). The field $E$ is the macroscopic one; local-field effects are absorbed in the spring constants. With the dipole $p=q_+x_++q_-x_-+q_cx_c$, linear response gives

$$\varepsilon=1+\frac{p}{\varepsilon_0VE}.$$

First hold the cores still. The cloud is in balance when $(k_c+k_a)x_c=q_cE$. Writing $S=k_c+k_a$, we have $p=q_cx_c=q_c^2E/S$, hence the clamped-ion permittivity

$$\varepsilon_\infty=1+\frac{q_c^2}{\varepsilon_0VS}.$$

Now release the cores in a static field, and let $u=x_+-x_-$ be the change in their separation. Balance of the cloud requires

$$Sx_c=k_cx_++k_ax_-+q_cE=Sx_-+k_cu+q_cE,$$

so that

$$x_c-x_-=\frac{k_cu+q_cE}{S}.$$

Neutrality, $q_-=-q_+-q_c$, turns the dipole into

$$p=q_+u+q_c(x_c-x_-)=Zu+\frac{q_c^2}{S}E,\qquad Z=q_++\frac{q_ck_c}{S}.$$

$Z$ is the Born charge: the dipole created per unit displacement of the cation core at zero field, including the part of the cloud that follows it.

The force on the cation core is $F=q_+E-k_du-k_c(x_+-x_c)$. Because $S-k_c=k_a$,

$$x_+-x_c=u-\frac{k_cu+q_cE}{S}=\frac{k_au-q_cE}{S},$$

and therefore

$$F=ZE-Ku,\qquad K=k_d+\frac{k_ak_c}{S}.$$

The same $Z$ gives both the dipole and the force. Setting $F=0$ gives $u=ZE/K$, and the static permittivity is

$$\varepsilon_s=\varepsilon_\infty+\frac{Z^2}{\varepsilon_0VK}.$$

The second term is the ionic contribution. For a stable lattice ($K>0$) it is positive unless $Z=0$, and it is large when the Born charge is large and the lattice is soft.

**What happens as the frequency rises**

Let the core masses be $M_+$ and $M_-$. As long as the inertia of the light cloud is neglected, the internal forces and the total field force cancel, so the anions feel $-F$. Subtracting the two equations of motion,

$$\ddot u=F\left(\frac1{M_+}+\frac1{M_-}\right)=\frac{F}{\mu},\qquad \mu=\frac{M_+M_-}{M_++M_-}.$$

For a field oscillating at $\omega$, $\ddot u=-\omega^2u$, so $(K-\mu\omega^2)u=ZE$. The ionic term is thus its static value divided by $1-(f/f_{\rm TO})^2$, where $f=\omega/2\pi$ and $2\pi f_{\rm TO}=\sqrt{K/\mu}$. With clamped cores, a cloud of mass $m$ obeys $(S-m\omega^2)x_c=q_cE$ in the same way. Adding both parts,

$$\varepsilon(f)\approx1+\frac{\varepsilon_\infty-1}{1-(f/f_{\rm el})^2}+\frac{\varepsilon_s-\varepsilon_\infty}{1-(f/f_{\rm TO})^2},\qquad 2\pi f_{\rm el}=\sqrt{S/m}.$$

This is approximate because cloud inertia is kept in the electronic term and dropped from the ionic one. Damping is also left out, so the formula must not be used at a resonance.

The two limits answer the puzzle. For $f\ll f_{\rm TO}$ both terms are complete and $\varepsilon\approx\varepsilon_s$. For $f_{\rm TO}\ll f\ll f_{\rm el}$ the ionic term becomes approximately $-(\varepsilon_s-\varepsilon_\infty)(f_{\rm TO}/f)^2$, which is small and negative, and $\varepsilon\approx\varepsilon_\infty$. The minus sign means that, far above the resonance, the change $u$ in core separation is opposite in sign to the driving force $ZE$.

**Numbers for a model oxide**

The following round parameters were chosen to give permittivities of the rough size found in HfO2. The charges and the cloud mass are effective values, not counts of the real valence electrons, and this is not a calculation of HfO2.

- Volume 35 Å$^3$; charges $+5e$, $+7e$ and $-12e$ for cation, anions and cloud.
- $k_c=5$, $k_a=245$, $k_d=3$ eV/Å$^2$.
- Masses 180 u (cation), 32 u (both anions) and 12 electron masses (cloud).

The reduced quantities are

$$S=5+245=250\ \text{eV/Å}^2,\qquad Z=\left(5-\frac{12\times5}{250}\right)e=4.76\,e,$$

$$K=3+\frac{245\times5}{250}=7.90\ \text{eV/Å}^2.$$

The clamped-ion permittivity is $\varepsilon_\infty=3.978$, of which 2.978 comes from the cloud. The volume cancels in the ratio of ionic to electronic contributions:

$$\frac{Z^2/K}{q_c^2/S}=\frac{4.76^2/7.90}{12^2/250}=\frac{2.868}{0.576}=4.98.$$

The ionic part is therefore $4.98\times2.978\approx14.83$, and $\varepsilon_s=3.98+14.83=18.81$. The resonances lie at $f_{\rm TO}=8.43$ THz and $f_{\rm el}=3047$ THz.

Solving the three coupled equations of motion without neglecting cloud inertia gives this split:

| $f$ (THz) | clamped-ion | ionic | total |
|---|---|---|---|
| 0.005 | 3.978 | 14.828 | 18.806 |
| 1 | 3.978 | 15.040 | 19.018 |
| 50 | 3.979 | −0.434 | 3.545 |
| 500 | 4.060 | −0.005 | 4.056 |

The first row is a gate signal at 5 GHz; the last is visible light with a vacuum wavelength of 600 nm. At the gate frequency $(f/f_{\rm TO})^2$ is about $4\times10^{-7}$, so the cores follow the field almost as if it were static. In the visible, $n^2=4.056$ and $n=2.014$. This $n^2$ is not quite $\varepsilon_\infty$: the cloud is slightly closer to its own resonance, which raises the electronic part by 0.082, and the ionic remnant takes away 0.005.

For that remnant the approximate formula gives $14.83/[1-(500/8.43)^2]=-0.0042$, while the full equations give $-0.0047$. The difference is the cloud inertia. At 500 THz the cloud swings further than in a static field by the factor $3.060/2.978=1.028$, and it passes this on to the cores. The effective charge of the anions changes from $-4.76e$ to $(7-11.76\times1.028)e=-5.09e$, and that of the cation from $4.76e$ to $4.75e$. So far above $f_{\rm TO}$ the cores respond almost as free masses, each contributing in proportion to its charge squared over its mass. The remnant is thus larger by the factor

$$\frac{5.09^2/32+4.75^2/180}{4.76^2/27.17}\approx1.12,$$

where 27.17 u is the reduced mass. This accounts for the difference.

**The same thing seen in time**

Switch on a constant field suddenly. The light cloud responds first, while the cores have barely started to move. Without damping it rings at $f_{\rm el}$ about its new position, where its contribution averages to $\varepsilon_\infty-1$; with enough damping it settles there. If the friction on the cores is ignored during this short start, a core separation beginning at rest follows $u(t)=(ZE/K)[1-\cos(2\pi f_{\rm TO}t)]$. After 1 fs the ionic part has reached

$$14.83\,[1-\cos(2\pi\times8.43\times10^{12}\times10^{-15})]\approx0.021.$$

Following the motion numerically, with damping rates of 20 per fs on the cloud and 0.005 per fs on the cores, gives an apparent permittivity of 3.999 at that moment, which is $\varepsilon_\infty$ plus this 0.021. The strong cloud damping is chosen only so that the cloud has settled within 1 fs. It is not realistic, since it would make the oxide absorb visible light ($\operatorname{Im}\varepsilon\approx0.5$ at 500 THz), and it is not used in the table. With weaker damping the cloud is still ringing at 1 fs and the momentary value differs; with none it is $1+2.978\,[1-\cos(2\pi\times3.047)]+0.021\approx1.15$. By 20000 fs the lattice vibration has died out as well, and the value is 18.806. The friction sets how long the settling takes, not where it ends.

Light at 500 THz reverses its field every 1 fs, so the cores are turned back before they get anywhere. In a field of 0.25 V/nm, the gate signal changes the core separation by 1.51 pm. Visible light of the same field amplitude changes it by 0.00045 pm. (Such light has an intensity of about $1.7\times10^{10}$ W/cm$^2$; in linear response the displacement simply scales with the field.)

**Is it the vibration or its polarity that matters?**

Two changes to the model separate the causes. First, give the cation core the charge $+0.24e$ and the anions $+11.76e$. Then $Z=0.24e-0.24e=0$. The lattice still vibrates at the same $f_{\rm TO}$, since the springs and masses are unchanged, but the static permittivity is 3.978, equal to $\varepsilon_\infty$. A vibration without a dipole adds nothing.

Silicon is a real case of this kind. Inversion about a bond centre exchanges its two atoms, so their Born charges are equal; neutrality makes the charges sum to zero, so both vanish. For such a crystal, $n^2$ measured well below the electronic resonances is a good estimate of the static permittivity.

Second, restore the charges and make the cores four times heavier. The resonance falls to 4.215 THz, half its former value, but $\varepsilon_s$ stays at 18.806. For given springs, mass decides at which frequency the ionic part drops out; $Z^2/(VK)$ decides how large it is.

**What the mistake does to your film**

For $d=4$ nm the model oxide has

$$\frac CA=\frac{\varepsilon_0\times18.81}{4\ \text{nm}}=4.16\ \mu\text{F/cm}^2.$$

Using $n^2=4.056$ instead gives 0.898 µF/cm$^2$, which is 78% below the correct value. If you design for a given capacitance, the error appears in the thickness. To reach 4.16 µF/cm$^2$ with a supposed permittivity of 4.056, you would ask for

$$4\ \text{nm}\times\frac{4.056}{18.81}=0.86\ \text{nm},$$

where 4 nm is enough. At 0.86 nm a bulk permittivity is itself a doubtful idea.

**Which number a first-principles calculation gives**

It depends on whether the ions were allowed to respond. A calculation with fixed nuclei gives $\varepsilon_\infty$, the number to compare with $n^2$ at frequencies well above the polar lattice vibrations and well below the electronic resonances. For the gate you must add the ionic part, and a real crystal has several polar modes.

The extension is short. Let $Q_m$ be the mass-weighted amplitude of a zone-centre mode of angular frequency $\omega_m$ at fixed macroscopic field, and let $Z_m$ be the dipole per unit $Q_m$ along the field. The energy $\tfrac12\omega_m^2Q_m^2-Z_mQ_mE$ is lowest at $Q_m=Z_mE/\omega_m^2$. The mode then contributes the dipole $Z_mQ_m=Z_m^2E/\omega_m^2$, so along a principal axis

$$\varepsilon_s=\varepsilon_\infty+\frac1{\varepsilon_0V}\sum_m\frac{Z_m^2}{\omega_m^2}.$$

Here $V$ is the volume of the cell used for the modes. Uniform translations are left out, and every $\omega_m^2$ must be positive, or the structure is not stable. For the single mode above, $Z_m=Z/\sqrt\mu$ and $\omega_m^2=K/\mu$, which returns $Z^2/K$. The division by $\omega_m^2$ means that soft polar modes count heavily, so an error in their frequencies carries over strongly into $\varepsilon_s$.

In HfO2 the rough values 4 and 20 leave a gap of about 16, and this large gap is mainly the ionic contribution. The exact figures depend on crystal phase and direction. A measured gate stack can also differ from $\varepsilon_s$ of the bulk: an interface layer acts as a capacitor in series, while mobile charge and defect dipoles can add a response at low frequency. None of these is in the model. For your estimate, use a permittivity measured or calculated for gate frequencies, and keep $n^2$ for optics. The full set of computed values is in the numerical output below.

## Values computed for the example and the checks

```
MODEL OXIDE: INPUTS
volume per formula unit: 35.0 angstrom^3
charges cation, anions, cloud: +5, +7, -12 e
spring cation-cloud: 5.0 eV/angstrom^2
spring anion-cloud: 245.0 eV/angstrom^2
spring cation-anion: 3.0 eV/angstrom^2
cation mass: 180 u
anion mass (both): 32 u
cloud mass: 12 electron masses
DERIVED QUANTITIES
cloud stiffness S: 250.0 eV/angstrom^2
clamped-ion permittivity: 3.978
Born charge: 4.760 e
relaxed stiffness: 7.900 eV/angstrom^2
reduced core mass: 27.17 u
lattice frequency f_TO: 8.430 THz
cloud frequency f_el: 3047 THz
static ionic part: 14.828
static permittivity: 18.806
PERMITTIVITY: total = clamped-ion + ionic
0.005 THz: 18.8059 = 3.9779 + (14.8279)
1.000 THz: 19.0175 = 3.9779 + (15.0396)
50.000 THz: 3.5445 = 3.9787 + (-0.4342)
500.000 THz: 4.0557 = 4.0604 + (-0.0047)
visible vacuum wavelength: 599.6 nm
refractive index at 500 THz: 2.0139
n squared: 4.0557
static permittivity / n squared: 4.637
SUDDEN FIELD AND CONTROLS
apparent permittivity after 1 fs: 3.999
apparent permittivity after 20000 fs: 18.806
nonpolar control, cation core charge: 0.24 e
nonpolar control, static permittivity: 3.978
cores 4x heavier, f_TO: 4.215 THz
cores 4x heavier, static permittivity: 18.806
GATE FILM
thickness: 4.0 nm
voltage: 1.0 V
field: 0.250 V/nm
core separation change, gate: 1.5063 pm
core separation amplitude, visible: 0.000453 pm
capacitance, static permittivity: 4.163 uF/cm^2
capacitance, n squared misused: 0.898 uF/cm^2
thickness demanded by the mistake: 0.863 nm
```
